# Stress above a periodic misfit-dislocation array: decay law and linear prefactor: a numerical check

```python
"""Stress of a periodic array of interfacial edge dislocations.

Result under test: in an infinite isotropic medium the first lateral harmonic is
  s_xx = S (2 - k z) exp(-k z) cos(k x),   s_zz = S k z exp(-k z) cos(k x),
  s_xz = -S (1 - k z) exp(-k z) sin(k x),  s_yy = 2 nu S exp(-k z) cos(k x),
and under a free surface at z = h:  s_xx(h) = 4 S (1 - k h) exp(-k h) cos(k x).
Symbols: x in the interface across the lines, y along them, z up into the film;
p spacing, b Burgers vector along x, k = 2 pi/p, mu shear modulus, nu Poisson
ratio, S = mu b/((1-nu) p). Lengths in nm, stresses in GPa, tension positive.
"""
import numpy as np
from scipy.linalg import expm, schur
from scipy.integrate import quad

# ---------- rough typical input for InP on GaAs (001) ----------
a_film, a_sub = 0.587, 0.565             # lattice constants, nm
cubic_film = (101.0, 56.0, 46.0)         # C11, C12, C44 of InP, GPa
cubic_sub = (119.0, 53.0, 59.0)          # the same for GaAs
h = 10.0                                 # film thickness, nm
core_w = 0.2                             # assumed core half-width, nm
jitter = 1.0                             # assumed rms position error, nm
thermal = 1.1e-6 * 600.0                 # expansion difference times cooling

misfit = (a_film - a_sub) / a_sub
b = a_film / np.sqrt(2)
p = b / misfit
k = 2 * np.pi / p


def voigt(c):
    """Isotropic Lame constants from the Voigt average of a cubic crystal."""
    c11, c12, c44 = c
    return (c11 + 4*c12 - 2*c44) / 5, (c11 - c12 + 3*c44) / 5


lam, mu = voigt(cubic_film)
nu = lam / (2 * (lam + mu))
S = mu * b / ((1 - nu) * p)


# ---------- explicit sum over isolated dislocations ----------
def isolated(x, z):
    d = mu * b / (2 * np.pi * (1 - nu))
    r4 = (x*x + z*z)**2
    return np.array([d*z*(3*x*x + z*z)/r4, -d*z*(x*x - z*z)/r4,
                     -d*x*(x*x - z*z)/r4])


def lattice_sum(field, x, n=4000):
    """Symmetric sum over the array, with its 1/n tail extrapolated away."""
    def partial(m):
        sites = p * np.arange(-m, m + 1)
        return field(np.asarray(x)[..., None] - sites).sum(axis=-1)
    w1, w2 = n + 0.5, 2*n + 0.5
    return (w2 * partial(2*n) - w1 * partial(n)) / (w2 - w1)


def closed_form(x, z):
    q, X = k*z, k*np.asarray(x)
    den = np.cosh(q) - np.cos(X)
    G = np.sinh(q) / den
    dG = (1 - np.cosh(q)*np.cos(X)) / den**2
    H = np.sin(X) / den
    dH = -np.sin(X)*np.sinh(q) / den**2
    return S * np.array([G + q*dG/2, -q*dG/2, -(H + q*dH)/2])


xs = p * np.arange(32) / 32
for z in (0.3*p, 0.6*p, 1.1*p):
    total = lattice_sum(lambda x: isolated(x, z), xs)
    assert np.allclose(total, closed_form(xs, z), atol=1e-7*S, rtol=0)
    assert abs(total[0].mean() - S) < 1e-7*S
    for m in (1, 2):
        q = m*k*z
        got = [2*np.mean(total[0]*np.cos(m*k*xs)),
               2*np.mean(total[1]*np.cos(m*k*xs)),
               2*np.mean(total[2]*np.sin(m*k*xs))]
        want = S*np.exp(-q)*np.array([2 - q, q, -(1 - q)])
        assert np.allclose(got, want, atol=1e-7*S, rtol=0)

# first harmonic must take over at large height
for z in (1.0*p, 1.5*p, 2.0*p):
    pair = lattice_sum(lambda x: isolated(x, z), np.array([0.0, p/2]), 10000)
    half = (pair[0, 0] - pair[0, 1]) / 2
    assert abs(half / (S*(2 - k*z)*np.exp(-k*z)) - 1) < 1e-3


# ---------- displacement-traction solver for one harmonic ----------
def system(c):
    """d/d(kz) of (k u_x, k u_z, s_xz, s_zz); c = (c11, c33, c13, c55)."""
    c11, c33, c13, c55 = c
    return np.array([[0, 1, 1/c55, 0],
                     [-c13/c33, 0, 0, 1/c33],
                     [c11 - c13**2/c33, 0, 0, c13/c33],
                     [0, 0, -1, 0]])


def harmonic(film, sub, kz, kh=None):
    """Amplitudes s_xx, s_zz, s_xz, e_xx, e_zz; kh=None is an infinite film."""
    below = schur(system(sub), sort='rhp')[1][:, :2]
    jump = np.array([2*b/p, 0, 0, 0])
    M = system(film)
    if kh is None:
        T, Z, _ = schur(M, sort='lhp')
        coef = np.linalg.solve(np.hstack([Z[:, :2], -below]), jump)
        y = Z[:, :2] @ expm(T[:2, :2]*kz) @ coef[:2]
    else:
        top = np.eye(4)[:, :2]           # free surface: no traction
        coef = np.linalg.solve(np.hstack([expm(-M*kh) @ top, -below]), jump)
        y = expm(-M*(kh - kz)) @ top @ coef[:2]
    c11, c33, c13, _ = film
    exx = y[0]
    ezz = (y[3] - c13*exx) / c33
    return np.array([c11*exx + c13*ezz, y[3], y[2], exx, ezz])


def isotropic(c):
    la, m = voigt(c)
    return (la + 2*m, la + 2*m, la, m)


iso = isotropic(cubic_film)
for q in (0.4, 2.0, 5.0):
    r = harmonic(iso, iso, q)
    e = S*np.exp(-q)
    assert np.allclose(r[:3], [e*(2 - q), e*q, -e*(1 - q)], atol=1e-6*S, rtol=0)
    assert abs(lam*(r[3] + r[4]) - 2*nu*e) < 1e-6*S
    r = harmonic(iso, iso, q, q)
    assert abs(r[0] - 4*e*(1 - q)) < 1e-6*S
    assert abs(r[3] - 2*b/p*(1 - q)*np.exp(-q)) < 1e-6*b/p

# isotropic case: double root with a single eigenvector, hence a linear factor
M_iso = system(iso)
assert np.allclose(np.abs(np.linalg.eigvals(M_iso)), 1, atol=1e-5)
assert np.linalg.matrix_rank(M_iso + np.eye(4), tol=1e-6) == 3


# ---------- cubic anisotropy: x = [1-10], y = [110], z = [001] ----------
def rotated(c):
    c11, c12, c44 = c
    d = np.eye(3)
    C = (c12*np.einsum('ij,kl->ijkl', d, d)
         + c44*(np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
         + (c11 - c12 - 2*c44)*np.einsum('ai,aj,ak,al->ijkl', d, d, d, d))
    R = np.array([[1, -1, 0], [1, 1, 0], [0, 0, np.sqrt(2)]]) / np.sqrt(2)
    C = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, C, optimize=True)
    for i, j in ((0, 0), (2, 2), (0, 2)):    # no coupling to antiplane shear
        assert abs(C[0, 1, i, j]) + abs(C[1, 2, i, j]) < 1e-9
    assert abs(C[0, 0, 0, 0] - (c11 + c12 + 2*c44)/2) < 1e-9
    return C[0, 0, 0, 0], C[2, 2, 2, 2], C[0, 0, 2, 2], C[0, 2, 0, 2]


ani, ani_sub = rotated(cubic_film), rotated(cubic_sub)
c11, c33, c13, c55 = ani
lam2 = np.roots([c55*c33, (c13 + c55)**2 - c55**2 - c11*c33, c11*c55])
roots = np.sqrt(lam2.astype(complex))
eig = np.linalg.eigvals(system(ani))
for root in roots:
    assert np.min(np.abs(eig + root)) < 1e-8
slow = roots[np.argmin(roots.real)]

# ---------- uniform part: two crossed arrays cancel the misfit stress ----------
coherent_ezz = 2*lam*misfit/(lam + 2*mu)
coherent = -(lam + 2*mu)*misfit - lam*misfit + lam*coherent_ezz
assert abs(coherent + 2*S*(1 + nu)) < 1e-10


# ---------- surface field, disorder and core width ----------
def surface_isolated(x, height=h):
    return 4*S*p/np.pi * height*x*x/(x*x + height**2)**2


def surface_first(height, kk=k, amp=S):
    return 4*amp*(1 - kk*height)*np.exp(-kk*height)


def surface_sum(x, count):
    m = np.arange(1, count + 1)
    terms = 4*S*(1 - m*k*h)*np.exp(-m*k*h)
    return 2*S + np.sum(terms*np.cos(m*k*x))


for x in (0.0, 0.2*p, 0.5*p):
    direct = lattice_sum(surface_isolated, np.array([x]))[0]
    assert abs(direct - surface_sum(x, 16)) < 1e-7*S


def disorder_rms(height):
    return S*jitter*np.sqrt(p/(np.pi*height**3))


rng = np.random.default_rng(7)
samples = 40000
x0 = rng.uniform(0, p, (samples, 1)) - p*np.arange(-40, 41)
moved = x0 - jitter*rng.standard_normal(x0.shape)
sampled = np.sqrt(np.mean((surface_isolated(moved)
                           - surface_isolated(x0)).sum(axis=1)**2))
# tolerance: sampling noise plus terms of relative order (jitter/h)^2
assert abs(sampled/disorder_rms(h) - 1) < 0.05

core_factor = np.exp(-k*core_w)
spread = 2*quad(lambda x: core_w/np.pi/(x*x + core_w**2), 0, np.inf,
                weight='cos', wvar=k)[0]
assert abs(spread - core_factor) < 1e-6

# ---------- worked example ----------
print(f"InP, GaAs lattice constants (rough): {a_film}, {a_sub} nm")
print(f"InP C11, C12, C44 (rough): {cubic_film} GPa")
print(f"GaAs C11, C12, C44 (rough): {cubic_sub} GPa")
print(f"misfit f: {100*misfit:.3f} %")
print(f"Burgers vector b: {b:.4f} nm")
print(f"spacing p: {p:.3f} nm")
print(f"k = 2 pi/p: {k:.4f} 1/nm;  decay length p/(2 pi): {1/k:.3f} nm")
print(f"Voigt mu: {mu:.2f} GPa;  nu: {nu:.4f}")
print(f"stress scale S: {S:.4f} GPa")
print(f"coherent misfit stress: {coherent:.3f} GPa")
print(f"mean from one array in film, 2S: {2*S:.3f} GPa")
print(f"sign change of first harmonic, z = p/pi: {p/np.pi:.3f} nm")
print("Infinite medium, half of s_xx(x=0) - s_xx(x=p/2), in MPa:")
print("  z/p | z (nm) | all harmonics | first harmonic | 2S exp(-kz)")
halves = {}
for t in (0.25, 0.5, 1.0, 1.5, 2.0):
    z = t*p
    v = closed_form(np.array([0.0, p/2]), z)[0]
    halves[t] = (v[0] - v[1])/2
    e = S*np.exp(-k*z)
    print(f"  {t:4.2f} | {z:6.2f} | {1e3*halves[t]:11.5f} | "
          f"{1e3*e*(2 - k*z):11.5f} | {2e3*e:11.5f}")
apparent = 0.5*p/np.log(halves[1.0]/halves[1.5])
print(f"apparent decay length between z=p and 1.5p: {apparent:.3f} nm")
base = surface_first(h)
print(f"film thickness h: {h} nm;  k h: {k*h:.4f}")
print(f"first harmonic at z=h, infinite medium: "
      f"{1e3*S*(2 - k*h)*np.exp(-k*h):.2f} MPa")
print(f"first harmonic at free surface: {1e3*base:.2f} MPa")
print(f"surface strain amplitude: {2*b/p*(1 - k*h)*np.exp(-k*h):.3e}")
print(f"second harmonic at free surface: {1e3*surface_first(h, 2*k):.4f} MPa")
print(f"surface s_xx(x=0) shift, 1 to 8 harmonics: "
      f"{1e3*(surface_sum(0, 8) - surface_sum(0, 1)):.4f} MPa")
print(f"surface s_xx(x=0) shift, 8 to 16 harmonics: "
      f"{1e3*(surface_sum(0, 16) - surface_sum(0, 8)):.1e} MPa")
print("Neglected effects, first harmonic at the free surface:")
iso_sub = isotropic(cubic_sub)
for name, film, sub in (("isotropic InP on isotropic GaAs", iso, iso_sub),
                        ("cubic InP on cubic InP", ani, ani),
                        ("cubic InP on cubic GaAs", ani, ani_sub)):
    print(f"  {name}: {1e3*harmonic(film, sub, k*h, k*h)[0]:.2f} MPa")
print(f"cubic InP root lambda: {slow.real:.4f} +- {abs(slow.imag):.4f} i")
print(f"cubic InP decay length: {1/(k*slow.real):.3f} nm")
print(f"core half-width {core_w} nm: factor {core_factor:.4f}")
print(f"position error {jitter} nm rms; sampled stress rms at h: "
      f"{1e3*sampled:.1f} MPa")
for height in (h, 2*h):
    print(f"  h={height:.0f} nm: rms periodic "
          f"{1e3*abs(surface_first(height))/np.sqrt(2):.3f} MPa, "
          f"rms disorder (formula) {1e3*disorder_rms(height):.2f} MPa")
f_hot = misfit - thermal
p_hot = b/f_hot
S_hot = mu*b/((1 - nu)*p_hot)
print(f"thermal misfit change (rough): {thermal:.2e};  p becomes {p_hot:.3f} nm")
print(f"  surface first harmonic then: "
      f"{1e3*surface_first(h, 2*np.pi/p_hot, S_hot):.2f} MPa")
print(f"spacing if all were 60-degree dislocations: {b/2/misfit:.3f} nm")
print("OK")
```

Printed output:

```
InP, GaAs lattice constants (rough): 0.587, 0.565 nm
InP C11, C12, C44 (rough): (101.0, 56.0, 46.0) GPa
GaAs C11, C12, C44 (rough): (119.0, 53.0, 59.0) GPa
misfit f: 3.894 %
Burgers vector b: 0.4151 nm
spacing p: 10.660 nm
k = 2 pi/p: 0.5894 1/nm;  decay length p/(2 pi): 1.697 nm
Voigt mu: 36.60 GPa;  nu: 0.2800
stress scale S: 1.9795 GPa
coherent misfit stress: -5.068 GPa
mean from one array in film, 2S: 3.959 GPa
sign change of first harmonic, z = p/pi: 3.393 nm
Infinite medium, half of s_xx(x=0) - s_xx(x=p/2), in MPa:
  z/p | z (nm) | all harmonics | first harmonic | 2S exp(-kz)
  0.25 |   2.66 |   123.56677 |   176.61479 |   822.98826
  0.50 |   5.33 |   -98.84339 |   -97.65323 |   171.08245
  1.00 |  10.66 |   -15.83332 |   -15.83310 |     7.39314
  1.50 |  15.99 |    -1.18606 |    -1.18606 |     0.31949
  2.00 |  21.32 |    -0.07294 |    -0.07294 |     0.01381
apparent decay length between z=p and 1.5p: 2.057 nm
film thickness h: 10.0 nm;  k h: 5.8943
first harmonic at z=h, infinite medium: -21.24 MPa
first harmonic at free surface: -106.77 MPa
surface strain amplitude: -1.050e-03
second harmonic at free surface: -0.6484 MPa
surface s_xx(x=0) shift, 1 to 8 harmonics: -0.6512 MPa
surface s_xx(x=0) shift, 8 to 16 harmonics: 0.0e+00 MPa
Neglected effects, first harmonic at the free surface:
  isotropic InP on isotropic GaAs: -116.41 MPa
  cubic InP on cubic InP: -25.19 MPa
  cubic InP on cubic GaAs: -28.29 MPa
cubic InP root lambda: 0.8864 +- 0.5696 i
cubic InP decay length: 1.914 nm
core half-width 0.2 nm: factor 0.8888
position error 1.0 nm rms; sampled stress rms at h: 112.8 MPa
  h=10 nm: rms periodic 75.497 MPa, rms disorder (formula) 115.31 MPa
  h=20 nm: rms periodic 0.459 MPa, rms disorder (formula) 40.77 MPa
thermal misfit change (rough): 6.60e-04;  p becomes 10.844 nm
  surface first harmonic then: -113.62 MPa
spacing if all were 60-degree dislocations: 5.330 nm
OK
```
